\section*{Decoherence Time from Two Frozen Gaussians under Different Constant Forces}

\section{What is lost, and where it goes}

\textbf{Q.} In surface hopping a trajectory carries electronic amplitudes $c_1$ and $c_2$, and people damp the product $c_1c_2^*$ by hand. The Schr\"odinger equation is unitary. What could there be to damp?

\textbf{A.} Nothing in the full state, but something in the electronic part of it. Take one nuclear coordinate $R$ with mass $M$ and use atomic units, $\hbar=1$. Suppose a nuclear packet has been divided over two electronic states:
\begin{equation}
\Psi(R,t)=c_1g_1(R,t)\,|1\rangle+c_2g_2(R,t)\,|2\rangle ,\qquad |c_1|^2+|c_2|^2=1 ,
\end{equation}
with both $g_j$ normalized. I assume that electronic coupling is off after the division, so the $|c_j|$ are constant, and that $|1\rangle$ and $|2\rangle$ do not change appreciably over the region the packets cover. Integrating over $R$ gives the electronic density matrix
\begin{equation}
\rho_{jk}=c_jc_k^*\int g_k^*g_j\,dR ,\qquad |\rho_{12}|=|c_1c_2|\,|S|,\qquad S=\langle g_1|g_2\rangle .
\end{equation}
A surface-hopping trajectory has a single nuclear position, so its product $c_1c_2^*$ lacks the factor $|S|$. That factor is what the damping must supply.

\textbf{Q.} Does a small $|S|$ really make the electronic state a mixture, or does it just shrink one matrix element?

\textbf{A.} It does both, as the purity shows:
\begin{align}
\mathrm{Tr}\,\rho^2&=|c_1|^4+|c_2|^4+2|c_1c_2|^2|S|^2\nonumber\\
&=(|c_1|^2+|c_2|^2)^2-2|c_1c_2|^2+2|c_1c_2|^2|S|^2\nonumber\\
&=1-2|c_1c_2|^2\left(1-|S|^2\right).
\end{align}
At $|S|=1$ the electronic state is pure. At $S=0$ it is a mixture with weights $|c_1|^2$ and $|c_2|^2$. The coherence survives in the correlation between electrons and nuclei, and it can return if the packets meet again.

\section{The overlap of two Gaussians}

\textbf{Q.} Then compute $S$. What are the packets?

\textbf{A.} Frozen Gaussians: the centre $R_j$ and momentum $P_j$ follow classical mechanics, and the width stays fixed,
\begin{equation}
g_j=(2\pi\sigma^2)^{-1/4}\exp\!\left[-\frac{(R-R_j)^2}{4\sigma^2}+iP_j(R-R_j)+i\gamma_j\right].
\end{equation}
Here $\sigma$ is the standard deviation of the density $|g_j|^2$, and $\gamma_j$ is a phase that does not affect $|S|$. Define $\Delta R=R_1-R_2$, $\Delta P=P_1-P_2$ and $y=R-(R_1+R_2)/2$. Then $R-R_1=y-\Delta R/2$ and $R-R_2=y+\Delta R/2$, so
\begin{equation}
(R-R_1)^2+(R-R_2)^2=2y^2+\tfrac12\Delta R^2 .
\end{equation}
In $g_1^*g_2$ the $y$-dependent phase is $-i\Delta P\,y$. Phases independent of $y$ drop out of the modulus:
\begin{equation}
|S|=e^{-\Delta R^2/(8\sigma^2)}\left|\frac{1}{\sqrt{2\pi\sigma^2}}\int e^{-y^2/(2\sigma^2)-i\Delta P y}\,dy\right| .
\end{equation}
Completing the square gives
\begin{equation}
-\frac{y^2}{2\sigma^2}-i\Delta P\,y=-\frac{(y+i\sigma^2\Delta P)^2}{2\sigma^2}-\frac{\sigma^2\Delta P^2}{2}.
\end{equation}
The imaginary shift of $y$ does not change the Gaussian integral, because the integrand is analytic and vanishes at both ends. Hence
\begin{equation}
|S|=\exp\!\left[-\frac{\Delta R^2}{8\sigma^2}-\frac{\sigma^2\Delta P^2}{2}\right].
\label{eq:overlap}
\end{equation}

\textbf{Q.} So packets at the same place can still be orthogonal?

\textbf{A.} Nearly so, if their momenta differ by much more than $1/\sigma$. The relative phase then winds many times across the packet and the integral cancels.

\section{Bringing in the forces}

\textbf{Q.} I expect the packets to have to move apart first. Which of the two terms acts sooner?

\textbf{A.} Let the packets coincide at $t=0$ in centre, momentum and width, and let the forces $F_1$ and $F_2$ be constant while the overlap decays. With $\Delta F=F_1-F_2$, Newton's equations give
\begin{equation}
\Delta P=\Delta F\,t,\qquad \Delta R=\frac{\Delta F\,t^2}{2M}.
\end{equation}
The common initial momentum cancels. Inserting these into \eqref{eq:overlap},
\begin{equation}
|S(t)|=\exp\!\left[-\frac{\sigma^2\Delta F^2t^2}{2}-\frac{\Delta F^2t^4}{32M^2\sigma^2}\right].
\label{eq:full}
\end{equation}
The momentum term starts as $t^2$ and the position term as $t^4$, so the momentum term acts first. Keeping it alone,
\begin{equation}
|S(t)|\simeq e^{-t^2/(2\tau^2)},\qquad \tau=\frac{1}{\sigma|\Delta F|}.
\label{eq:tau}
\end{equation}
In ordinary units $\tau=\hbar/(\sigma|\Delta F|)$. With this convention $|S|^2$ falls to $1/e$ at $\tau$, while $|S|$ itself does so at $\sqrt2\,\tau$.

\textbf{Q.} A wider packet loses coherence faster? Wide packets should overlap for longer.

\textbf{A.} They do overlap for longer in position, which is why $\sigma^2$ stands in the denominator of the $t^4$ term. The early decay has another cause. The gap between the potentials varies across the packet with standard deviation $\sigma|\Delta F|$, so different parts of the packet accumulate relative phase at different rates. After a time $1/(\sigma|\Delta F|)$ these phases have spread by about one radian. If $\Delta F=0$, the gap is uniform and this mechanism gives no decay.

\textbf{Q.} When may the $t^4$ term be dropped?

\textbf{A.} Divide it by the $t^2$ term:
\begin{equation}
\frac{\Delta F^2t^4/(32M^2\sigma^2)}{\sigma^2\Delta F^2t^2/2}=\frac{t^2}{16M^2\sigma^4}=\frac{t^2}{4\tau_s^2},\qquad \tau_s=2M\sigma^2 .
\end{equation}
For $t\ll2\tau_s$ the exponent is nearly quadratic. For a small relative error in $|S|$ itself, the $t^4$ term must also be small compared with one. Set $s=t/\tau$ and
\begin{equation}
\varepsilon=\left(\frac{\tau}{\tau_s}\right)^2=\frac{1}{4M^2\sigma^6\Delta F^2},
\qquad |S|=\exp\!\left[-\frac{s^2}{2}-\frac{\varepsilon s^4}{8}\right].
\end{equation}
The condition $|S|^2=1/e$ reads $\varepsilon s^4/4+s^2-1=0$. Its positive root for $s^2$ gives the time
\begin{equation}
t_e=\tau\sqrt{\frac{2(\sqrt{1+\varepsilon}-1)}{\varepsilon}}\simeq\tau\left(1-\frac{\varepsilon}{8}\right)\quad(\varepsilon\ll1).
\label{eq:te}
\end{equation}
A light, narrow packet under a weak force difference has large $\varepsilon$. Separation in position then governs most of its decay, and \eqref{eq:tau} overestimates the time.

\section{Are the packets allowed to be frozen?}

\textbf{Q.} Real packets spread. You have fixed the width by decree, and the width sits in your answer.

\textbf{A.} For constant forces and packets that start coincident, the modulus of the overlap is unaffected by this. Write the true solution in potential $-F_jR$ as
\begin{equation}
\psi_j(R,t)=e^{iP_j(R-R_j)+i\theta_j}\,\varphi(R-R_j,t).
\end{equation}
With $y$ now denoting $R-R_j$, the two sides of the Schr\"odinger equation, after removal of the common phase factor, are
\begin{align}
i\partial_t\psi_j&\to i\partial_t\varphi-i\dot R_j\varphi'-(\dot P_jy-P_j\dot R_j+\dot\theta_j)\varphi ,\\
H_j\psi_j&\to-\frac{\varphi''}{2M}-\frac{iP_j}{M}\varphi'+\frac{P_j^2}{2M}\varphi-F_j(y+R_j)\varphi .
\end{align}
They agree if $\dot R_j=P_j/M$, $\dot P_j=F_j$, $\dot\theta_j=P_j^2/(2M)+F_jR_j$ and $i\partial_t\varphi=-\varphi''/(2M)$. So both packets carry the same freely spreading shape $\varphi$.

In momentum space $\tilde\varphi(p,t)=\tilde\varphi_0(p)e^{-ip^2t/(2M)}$, and shifting the packet gives $\tilde\psi_j(p)=e^{i\theta_j-ipR_j}\tilde\varphi(p-P_j,t)$. The overlap becomes
\begin{equation}
|\langle\psi_1|\psi_2\rangle|=\left|\int\tilde\varphi_0^*(p-P_1)\tilde\varphi_0(p-P_2)\,e^{ip\Delta R+i[(p-P_1)^2-(p-P_2)^2]t/(2M)}dp\right| .
\end{equation}
The bracket equals $-2p\,\Delta P+P_1^2-P_2^2$, because the $p^2$ terms cancel. What remains is the overlap of two unspread packets with momentum difference $\Delta P$ and separation
\begin{equation}
\Delta R'=\Delta R-\frac{\Delta P\,t}{M}=\frac{\Delta F\,t^2}{2M}-\frac{\Delta F\,t^2}{M}=-\Delta R .
\end{equation}
Formula \eqref{eq:overlap} contains only the square of the separation, so \eqref{eq:full} is the exact modulus for linear potentials and this initial Gaussian.

\textbf{Q.} Perhaps the spreading was merely small?

\textbf{A.} Take a case where it is large. In atomic units let $M=\sigma=1$, $F_1=0.3$, $F_2=-0.2$ and $t=4$, so $\tau_s=2$. Both terms in the exponent of \eqref{eq:full} equal 2, and the formula gives $e^{-4}=0.0183$. Wave-packet propagation on a grid also gives $0.0183$, although the packet has grown from width 1 to $2.24$.

The packet is no longer close to its own frozen copy. The momentum density of the initial Gaussian is proportional to $e^{-2\sigma^2p^2}$, so
\begin{equation}
|\langle\varphi_0|\varphi(t)\rangle|=\left|\frac{\int e^{-2\sigma^2p^2-ip^2t/(2M)}dp}{\int e^{-2\sigma^2p^2}dp}\right|=\left|1+\frac{it}{2\tau_s}\right|^{-1/2}=\left(1+\frac{t^2}{4\tau_s^2}\right)^{-1/4},
\end{equation}
which is $0.841$ here. For packets that start coincident under constant forces, freezing spoils each packet but leaves the modulus of their mutual overlap intact.

\section{Forces that are not constant}

\textbf{Q.} Molecular potentials are curved. Does the early decay survive without your classical trajectories?

\textbf{A.} Yes. Start both evolutions from the same packet $\chi$ and put $D=H_1-H_2=V_1-V_2$. Expanding both exponentials to second order,
\begin{align}
S&=\langle\chi|e^{iH_1t}e^{-iH_2t}|\chi\rangle\nonumber\\
&=1+it\langle D\rangle-\tfrac{t^2}{2}\langle H_1^2+H_2^2-2H_1H_2\rangle+O(t^3)\nonumber\\
&=1+it\langle D\rangle-\tfrac{t^2}{2}\langle D^2\rangle+\tfrac{t^2}{2}\langle[H_1,H_2]\rangle+O(t^3).
\end{align}
The commutator is anti-Hermitian, so its mean is imaginary and enters $|S|^2$ only beyond order $t^2$. Therefore
\begin{equation}
|S|^2=1-t^2\left(\langle D^2\rangle-\langle D\rangle^2\right)+O(t^3),\qquad |S|=1-\tfrac12\mathrm{Var}(V_1-V_2)\,t^2+O(t^3).
\end{equation}
For a real $\chi$, complex conjugation turns $S(t)$ into $S(-t)$, so $|S|$ is even in time and the next term is of order $t^4$.

Let $y$ be the distance from the initial centre, $\Delta F$ the force difference there, and $\Delta k$ the difference in curvature. Then $V_1-V_2=\mathrm{const}-\Delta F\,y+\frac12\Delta k\,y^2$. With $\langle y^2\rangle=\sigma^2$, $\langle y^3\rangle=0$ and $\langle y^4\rangle=3\sigma^4$,
\begin{equation}
\mathrm{Var}(V_1-V_2)=\sigma^2\Delta F^2+\tfrac14\Delta k^2(3\sigma^4-\sigma^4)=\sigma^2\Delta F^2+\tfrac12\sigma^4\Delta k^2 .
\end{equation}
The force formula thus needs $\sigma|\Delta k|\ll\sqrt2\,|\Delta F|$. If the packet moves with momentum $P_0$, the force difference at its centre changes by about $\Delta k\,P_0\tau/M$ during $\tau$, and this too must be small compared with $\Delta F$.

\textbf{Q.} And if both curves are bound wells? Surely the packets come back.

\textbf{A.} They do. Take $V_j=\frac12M\omega^2R^2-F_jR$ and start from the ground state of the undisplaced well, for which $\sigma^2=1/(2M\omega)$. The substitution used for linear potentials now leaves $\varphi$ obeying the oscillator equation. Its ground state is stationary, so the packets really are frozen. Their centres obey
\begin{equation}
\Delta R=\frac{\Delta F}{M\omega^2}(1-\cos\omega t),\qquad \Delta P=\frac{\Delta F}{\omega}\sin\omega t .
\end{equation}
Both terms of \eqref{eq:overlap} acquire the prefactor $\Delta F^2/(4M\omega^3)$, and $(1-\cos\omega t)^2+\sin^2\omega t=2(1-\cos\omega t)$. Since $\Delta F^2/(2M\omega^3)=\sigma^2\Delta F^2/\omega^2=1/(\omega\tau)^2$,
\begin{equation}
|S(t)|=\exp\!\left[-\frac{1-\cos\omega t}{(\omega\tau)^2}\right].
\label{eq:well}
\end{equation}
For $\omega t\ll1$ the exponent is $-t^2/(2\tau^2)$, as before. After a full period $|S|=1$ again, and a decay law that never reverses is wrong for this system. With several such modes the overlaps multiply, and a full revival requires $\omega_nt$ to be a multiple of $2\pi$ for every mode with a force difference.

\section{Numbers}

\textbf{Q.} Is $\tau$ short enough to matter?

\textbf{A.} Take round model parameters: a mass of 12 u, forces of $+1.5$ and $-2.5$ eV/\AA, and the ground-state width of an oscillator with quantum $0.05$ eV, which is $\sigma=0.0590$ \AA. Then
\begin{equation}
\sigma|\Delta F|=0.0590\times4.00=0.236\ \mathrm{eV},\qquad
\tau=\frac{0.6582\ \mathrm{eV\,fs}}{0.236\ \mathrm{eV}}=2.79\ \mathrm{fs},
\end{equation}
or 115 atomic units of time. For this choice of width $\tau_s=2M\sigma^2=1/\omega=13.2$ fs, so $\varepsilon=(2.79/13.2)^2=0.045$. At $\tau$ the centres are $0.0125$ \AA\ apart, about a fifth of $\sigma$. The packets still lie almost on top of each other, yet $|S|^2$ has dropped close to $1/e$.

Propagation under the constant forces compares with the Gaussian law as follows:
\begin{center}
\begin{tabular}{ccc}
$t/\tau$ & $|S|$ propagated & $e^{-t^2/(2\tau^2)}$\\
0.5 & 0.882 & 0.882\\
1.0 & 0.603 & 0.607\\
2.0 & 0.124 & 0.135\\
3.0 & 0.0071 & 0.0111
\end{tabular}
\end{center}
The full law \eqref{eq:full} reproduces the propagated column to the digits shown. At $3\tau$ the Gaussian law is too large by more than half of the true value, but by then little coherence is left. The $1/e$ time of $|S|^2$ is $2.77$ fs, in agreement with \eqref{eq:te}.

If the same packet moves in the displaced wells, $|S(\tau)|=0.608$. This lies slightly above the Gaussian value because the next term in the expansion of $\cos\omega t$ slows the decay. The overlap is below $10^{-8}$ at half a period and returns to 1 after $82.7$ fs.

\textbf{Q.} A molecule has many coordinates. Which force difference do I use?

\textbf{A.} All of them. For a product of Gaussians along coordinates $n$, the overlap is a product, the exponents add, and
\begin{equation}
\frac{1}{\tau^2}=\sum_n\sigma_n^2\,\Delta F_n^2 .
\end{equation}
Add a coordinate with mass 1 u, quantum $0.1$ eV and forces $+0.4$ and $-0.6$ eV/\AA. Its width is $0.145$ \AA, so it contributes $0.145$ eV and alone would give $4.55$ fs. Together, $\sqrt{0.236^2+0.145^2}=0.277$ eV, hence $\tau=2.38$ fs. The early decay in a two-dimensional propagation gives the same value.

\section{Back to surface hopping}

\textbf{Q.} Can I now multiply the coherence by $e^{-t/\tau}$?

\textbf{A.} That would be a further approximation. From \eqref{eq:tau} the instantaneous damping rate is
\begin{equation}
-\frac{d}{dt}\ln|S|=\frac{t}{\tau^2},
\end{equation}
which starts at zero and grows, whereas an exponential has a constant rate from the outset. If a single rate is required, one defensible choice is to match the time integral of $|S|$. An exponential $e^{-t/T}$ has integral $T$, so
\begin{equation}
T=\int_0^\infty e^{-t^2/(2\tau^2)}dt=\sqrt{\frac{\pi}{2}}\,\tau .
\end{equation}
To first order the $t^4$ term multiplies the integrand by $1-\varepsilon s^4/8$. Two integrations by parts give $\int_0^\infty s^4e^{-s^2/2}ds=3\int_0^\infty e^{-s^2/2}ds$, so $T$ acquires the factor $1-3\varepsilon/8$. In the one-coordinate example $\sqrt{\pi/2}\,\tau=3.49$ fs, and the integral of the propagated overlap is $3.44$ fs. Their ratio is $0.985$, against $0.983$ from the first-order factor.

\textbf{Q.} What must I still supply that the trajectory does not know?

\textbf{A.} Two things. One is the width. A classical trajectory has none, and $\tau$ is inversely proportional to it. The ground-state choice $\sigma^2=1/(2M\omega)$ gives $\tau=\sqrt{2M\omega}/|\Delta F|$, but that is a model of the nuclear state.

The other is the zero of time. The derivation starts from coincident packets with the coupling switched off. If coupling keeps transferring amplitude, new pieces of packet are created continually and no single $t=0$ exists. If the packets start with a momentum difference $\Delta P_0$, for instance because momentum was adjusted at a hop, then $\Delta P=\Delta P_0+\Delta F\,t$ and the centres separate by $\Delta R=\Delta P_0t/M+\Delta F\,t^2/(2M)$. Freezing is now no longer harmless. For constant forces the momentum-space argument puts into \eqref{eq:overlap} this $\Delta P$ together with the effective separation $\Delta R'=\Delta R-\Delta P\,t/M=-\Delta F\,t^2/(2M)$, from which $\Delta P_0$ has cancelled. For $\Delta F=0$ the modulus then stays constant, as it must when the two Hamiltonians differ only by a constant, whereas frozen packets with separation $\Delta R$ would show a spurious decay. The overlap is then below one from the start, and $\tau$ alone no longer describes its decay.

The accompanying program checks the overlap laws for initially coincident packets against wave-packet propagation and, for the wells, against diagonalization.

\section*{Computed values}
Printed values:
\begin{verbatim}
LIGHT-PARTICLE MODEL (all in atomic units)
mass 1.0, sigma 1.0, forces 0.3 and -0.2, P0 0.7, time 4.0
quadratic term of exponent: 2.0000
quartic term of exponent: 2.0000
width of propagated packet: 2.2361 bohr
overlap of packet 1 with its frozen copy: 0.8409
|S| propagated: 0.018316
|S| frozen-Gaussian formula: 0.018316
populations 0.3, 0.7: |rho12| 0.00839, purity 0.58014
curvatures 0.5, 0.1: Var(V1-V2) from decay 0.3300, formula 0.3300
WORKED EXAMPLE, ONE COORDINATE
mass 12.0 u, oscillator quantum 0.05 eV
forces 1.5 and -2.5 eV/angstrom, difference 4.00 eV/angstrom
hbar: 0.65821 eV fs
sigma: 0.05902 angstrom
sigma*|dF|: 0.23608 eV
tau: 2.7880 fs = 115.26 atomic units of time
spreading time tau_s: 13.164 fs
eps = (tau/tau_s)^2: 0.04485
quartic/quadratic ratio at tau: 0.01121
centre separation at tau: 0.01250 angstrom
t/tau | |S| propagated | full formula | Gaussian law
0.5 | 0.882188 | 0.882188 | 0.882497
1.0 | 0.603139 | 0.603139 | 0.606531
1.5 | 0.315567 | 0.315567 | 0.324652
2.0 | 0.123723 | 0.123723 | 0.135335
3.0 | 0.007054 | 0.007054 | 0.011109
time where |S|^2 = 1/e, propagated: 2.7727 fs
same time, closed formula: 2.7727 fs
time integral of |S|, propagated: 3.4404 fs
sqrt(pi/2)*tau: 3.4943 fs
ratio of the two: 0.9846; 1-3eps/8: 0.9832
BOUND MOTION IN DISPLACED WELLS
period: 82.71 fs
|S| at tau: 0.607664
|S| at half period: below 1e-8 is True
|S| at full period: 1.000000
SECOND COORDINATE ADDED
mass 1.0 u, quantum 0.1 eV, forces 0.4 and -0.6 eV/angstrom
sigma of second coordinate: 0.14457 angstrom
sigma*|dF| of second: 0.14457 eV
tau of second coordinate alone: 4.5529 fs
tau of both, formula: 2.3777 fs
tau of both, from 2D propagation: 2.3776 fs
|S| at that tau, 2D propagation: 0.60205; exp(-1/2): 0.60653
every check passed
\end{verbatim}
